An edge dislocation near a free surface needs more than an image

Take a strained silicon film 10 nm thick, with an edge dislocation at its lower interface and the Burgers vector lying in the interface. If the free surface is represented by one opposite image dislocation, the calculated field pushes on that surface with a normal stress of about 1.1 GPa directly above the line. Nothing is there to supply it: a reactor at 10 Torr presses with about 1.3×10⁻⁶ GPa. The same field puts the equilibrium critical thickness of a film with 1 % misfit at 7.25 nm, where the model with a truly free surface gives 6.49 nm.

The belief behind this is reasonable. Place a dislocation of opposite Burgers vector at the mirror point, add the two fields, and the surface should be free of traction, as a grounded plane is replaced by an opposite image charge. For a screw dislocation this works. For the edge dislocation it even gives the correct force towards the surface. It nevertheless fails to make the surface free, and both the failure and the correct force can be derived.

**The field of the dislocation**

Let an isotropic solid with shear modulus G and Poisson ratio ν fill y < 0, with its surface at y = 0. The dislocation runs along z through (0, −h), and strain is plane. Measure height from the line by Y = y + h, and let r² = x² + Y², with θ the polar angle about the line. The displacement is

u_x = (b/2π)[θ + xY/(2(1−ν)r²)]

u_y = −(b/2π)[(1−2ν) ln r/(2(1−ν)) + (x²−Y²)/(4(1−ν)r²)].

On a counter-clockwise circuit u_x gains b and u_y returns to its value. The extra half-plane therefore lies above the line. Define

D = Gb/[2π(1−ν)],  β = 1/[2(1−ν)].

Differentiation gives the normal strains

ε_xx = (b/2π)[−Y/r² − βY(x²−Y²)/r⁴]

ε_yy = (b/2π)[−(1−2ν)βY/r² + 2βx²Y/r⁴].

In their sum the β terms without the factor (1−2ν) combine to βY(x²+Y²)/r⁴ = βY/r². The dilatation is then

e = (b/2π)(Y/r²)[−1 + 2νβ] = −(b/2π)[(1−2ν)/(1−ν)] Y/r².

Hooke's law is σ_xx = λe + 2Gε_xx with λ = 2Gν/(1−2ν). Here λe = −2νDY/r². Since Gb/π = 2(1−ν)D,

2Gε_xx = −2(1−ν)DY/r² − DY(x²−Y²)/r⁴.

The sum is

σ_xx = −2DY/r² − DY(x²−Y²)/r⁴ = −DY(3x²+Y²)/r⁴.

Also σ_xx + σ_yy = 2(λ+G)e = −2DY/r², so

σ_yy = DY(x²−Y²)/r⁴.

For the shear, G(∂u_x/∂Y + ∂u_y/∂x) equals

(Gb/2π)[x/r² + βx(x²−Y²)/r⁴ − (1−2ν)βx/r² − 2βxY²/r⁴].

Because 1 − (1−2ν)β = β, the bracket is βx(r² + x² − 3Y²)/r⁴ = 2βx(x²−Y²)/r⁴, and

σ_xy = Dx(x²−Y²)/r⁴.

These stresses are the second derivatives ψ_YY, ψ_xx and −ψ_xY of ψ = −DY ln r, so they satisfy equilibrium away from the line. On a circle around the line the traction components are

t_x = −D sin 2θ/r,  t_y = D cos 2θ/r.

Both integrate to zero: the line carries no net force.

**What the image cancels**

The surface normal is along y, so a free surface requires σ_xy = σ_yy = 0 at y = 0. Seen from the real line the surface is at Y = h; seen from an image at (0, +h) it is at Y = −h. The shear stress is even in Y and the normal stress is odd. Reversing the Burgers vector reverses both. The opposite image therefore contributes

σ_xy(image) = −Dx(x²−h²)/(x²+h²)²

σ_yy(image) = −D(−h)(x²−h²)/(x²+h²)² = +Dh(x²−h²)/(x²+h²)².

The shear cancels the real one. The normal stress equals the real one, and the pair leaves

σ_yy(pair) = 2Dh(x²−h²)/(x²+h²)².

The image has made the normal traction twice what it was without any image. An image of equal sign does the reverse: it cancels the normal stress and doubles the shear.

The parity depends on the Burgers vector. Turning the dislocation by 90°, so that b points along y, gives σ_yy = Dx(x²+3Y²)/r⁴, even in Y, and σ_xy = DY(x²−Y²)/r⁴, odd in Y. The opposite image now cancels the normal traction and doubles the shear. For a screw, u_z = bθ/2π, and the one traction component is σ_yz = (Gb/2π)x/r², which is even. One opposite image then suffices. The edge dislocation has two traction components of opposite parity, and no single sign of the image can remove both.

The residual traction is easy to overlook because its resultant vanishes. An antiderivative of (x²−h²)/(x²+h²)² is −x/(x²+h²), which tends to zero on both sides. But between x = −h and x = h the force is 2Dh(−1/h) = −2D, balanced by +2D outside that band. With G = 68 GPa, ν = 0.22 and b = 0.38 nm, D = 5.27 N/m, so the inner band carries −10.5 N per metre of line. At x = 0 the stress is −2D/h = −1.055 GPa for h = 10 nm.

**The missing field**

We need a field, regular in the solid, whose surface values are σ_xy = 0 and σ_yy = −σ_yy(pair). Let P be harmonic in y < 0 and try

σ_xx = P + yP_y,  σ_yy = P − yP_y,  σ_xy = −yP_x,

where subscripts on P denote derivatives. The two equilibrium equations hold:

∂σ_xx/∂x + ∂σ_xy/∂y = P_x + yP_xy − P_x − yP_xy = 0

∂σ_xy/∂x + ∂σ_yy/∂y = −yP_xx + P_y − P_y − yP_yy = −y(P_xx + P_yy) = 0.

Compatibility in plane strain requires σ_xx + σ_yy to be harmonic; it is 2P. At y = 0 the shear vanishes and σ_yy = P. So P must be the harmonic function with the required surface values:

P = −2Dh Re{1/[x + i(y−h)]²} = −2Dh[x²−(y−h)²]/[x²+(y−h)²]².

It is harmonic as the real part of an analytic function, and its singularity at (0, +h) lies outside the solid. The pair plus this field is traction-free, has the right Burgers vector and decays as 1/r². Require also that the stress at the line be no more singular than 1/r and carry no net force. The difference between two such solutions is then regular at the line, with no dislocation, no load and hence no strain energy, so the stress is unique. Without that requirement, a field singular as 1/r² at the line, such as that of a dislocation dipole, could be added.

The added field also changes the stress along the surface. At y = 0 the pair gives σ_xx = −2Dh(3x²+h²)/(x²+h²)², and the added field gives −2Dh(x²−h²)/(x²+h²)². Their sum is

σ_xx(full) = −8Dhx²/(x²+h²)².

Directly above the line the full stress is zero, while the pair alone predicts −1.055 GPa in the example. At x = h the added field vanishes on the surface and both give −1.055 GPa. At x = h/2 the pair gives −1.18 GPa and the full solution −0.67 GPa. Anyone estimating surface strain above a buried misfit dislocation from the pair would thus find compression directly above the line, where the full solution has none.

**Why the force is nevertheless right**

If the line rises by δ, a strip of the extra half-plane of height δ and thickness b is removed. The faces beside it approach by b, and the stress does work −σ_xx bδ. The upward force per length is therefore −σ_xx b, with σ_xx taken from everything except the line's own bulk field. Seen from the image, the line is at Y = −2h, so the image stress there is −D/(2h). For the added field on x = 0,

P = 2Dh/(y−h)²,  P_y = −4Dh/(y−h)³.

At y = −h these are D/(2h) and D/(2h²), and

σ_xx(added) = D/(2h) − h·D/(2h²) = 0.

The force towards the surface comes from the image alone:

F = Db/(2h) = C/h,  C = Db/2 = Gb²/[4π(1−ν)].

In the example it is 0.100 N/m. It is a climb force: motion along it requires atoms to be removed from the half-plane. The glide force along x is zero, since both shear contributions vanish at x = 0 by symmetry. A correct force is thus no evidence of a free surface.

**What the energy reveals**

The strain energy outside a core tube of radius r0 ≪ h is half the work of the boundary tractions. Cut the solid along x = 0 from the tube to the surface. The right face is displaced by b relative to the left, and the cut contributes −(b/2)∫σ_xx dy. On the cut,

σ_xx = −D/(y+h) + D/(y−h) + 2Dh/(y−h)² − 4Dhy/(y−h)³.

Integrate from −h + r0 to 0. The first term gives −D ln(h/r0), the second −D ln 2 for small r0. In the last two put s = y − h, so that y = s + h; they become −2Dh/s² − 4Dh²/s³, with antiderivative 2Dh/s + 2Dh²/s². This is 0 at s = −h and −D/2 at s = −2h, so the integral is +D/2. Hence

W_cut = C[ln(2h/r0) − 1/2].

The −1/2 comes from the added field.

The tube also does work. The outward normal of the material there points to the line, so W_tube = −(1/2)∮t·u r0 dθ. The regular fields contribute nothing as r0 → 0, because the bulk traction has no resultant, and the ln r term drops out for the same reason. With κ = 1/[4(1−ν)], the remaining displacements are (b/2π)(θ + κ sin 2θ) and −(b/2π)κ cos 2θ. Therefore

W_tube = (Db/4π)∮[θ sin 2θ + κ sin²2θ + κ cos²2θ]dθ.

The cut fixes the range of θ as π/2 to 5π/2. Integration by parts gives ∮θ sin 2θ dθ = 5π/4 − π/4 = π, and the other terms give 2πκ. So W_tube = C(1/2 + κ), and

E = C[ln(2h/r0) + κ].

For r0 = b/4 = 0.095 nm and h = 10 nm, C = 6.253 eV/nm, κ = 0.3205 and ln(20/0.095) = 5.350. The energy is 6.253 × 5.670 ≈ 35.5 eV/nm. Direct integration of the strain energy density over the solid outside the core gives 35.453 eV/nm, the same as the formula to the printed digits. The constant κ depends on a convention: the tube keeps the tractions of the bulk field. If the tube is a traction-free hole instead, the field ψ = −(Dr0²/2)Y/r² must be added to cancel those tractions. It stores πD²/(4G) = Cκ, the energy falls by that amount, and E = C ln(2h/r0). The difference between the pair and the full solution found next does not depend on this choice.

Now compare the pair alone. Its field is the full field minus the added one, so its energy is E + E_added minus the cross term ∫σ_full:ε_added dA. That cross term is the work of the full tractions through the added displacement. It vanishes at the free surface; on the cut, equal and opposite tractions act through a continuous displacement; at the tube there is no resultant. Thus E_pair = E + E_added.

To find E_added, write σ_full = σ_pair + σ_added in the vanishing cross term:

0 = ∫σ_pair:ε_added dA + 2E_added.

By the symmetry of Hooke's law the integral equals ∫σ_added:ε_pair dA, the work of the added tractions through the pair's displacement. The cut gives −b(D/2) = −C. At the surface the added traction is purely normal, and there the pair has u_y = 0: the bulk u_y is even in Y, and the two Burgers vectors are opposite. The surface term is zero, so

E_added = C/2,  E_pair = E + C/2.

This also shows what the image pair does solve. With σ_xy = 0 and u_y = 0 at y = 0, it describes a solid held against a rigid, frictionless wall that can both push and pull. The residual traction is the wall's reaction. Replacing the wall by a free surface releases C/2, which is 3.13 eV/nm in the example.

The released energy does not depend on h. The residual stress falls as 1/h, but it occupies an area growing as h². An energy independent of depth exerts no force, in agreement with the vanishing stress at the core. Someone who knows the force alone can obtain the logarithm but not the constant, and it is in the constant that the wall and the free surface differ.

**A number that depends on the constant**

Let the film have thickness h, the same elastic constants as its substrate, and a tensile misfit strain ε in both in-plane directions. With σ_yy = 0 its stress is Mε, where M = 2G(1+ν)/(1−ν). When the dislocation is formed, this stress acts over the cut of height h while the faces separate by b. It is already present at full strength, so there is no factor 1/2, and the energy released is Mεbh. The first dislocation becomes energetically neutral when

C[ln(2h/r0) + κ] = Mεbh.

Dividing by Mεb and inserting C and M gives

h = h0[ln(2h/r0) + κ],  h0 = b/[8π(1+ν)ε].

The shear modulus has cancelled. For ε = 0.01, h0 = 0.38/(8π × 1.22 × 0.01) = 1.24 nm. The solution with h ≫ r0 is 6.49 nm: there ln(12.98/0.095) + 0.32 = 5.24, and 1.24 × 5.24 ≈ 6.5 nm. With the pair's energy the bracket gains 1/2 and the solution moves to 7.25 nm, 11.6 % above the free-surface value at the same core radius. With a traction-free core hole of the same radius, κ drops out of both brackets and the two values are 6.00 and 6.77 nm, 12.8 % apart.

The size of the shift can be estimated. Let L be the bracket at the solution, so h = h0L. Adding a small constant δ to the bracket changes h by dh = h0(dh/h + δ), hence dh/h = δ/(L−1). With δ = 1/2 and L = 5.24 this is about 12 %. For smaller misfit the film can be thicker, L grows logarithmically, and the relative error shrinks slowly.

One objection deserves an answer: the extra 1/2 could be absorbed by multiplying r0 by e^(1/2). That is possible if r0 is fitted to this one problem. If r0 is fixed by the core energy in a bulk crystal, it is no longer free to repair a wrong boundary condition.

**The model beside a real film**

The parameters are rough values for strained silicon on relaxed SiGe. Of the changes computed here, the type of dislocation matters most. Such films can relax through 60° dislocations, which glide on inclined planes; the in-plane edge type treated here cannot glide on those planes. Keeping the logarithm alone in both cases, the model gives 13.2 nm for the 60° type against 6.0 nm for the edge type, mainly because only half of its Burgers vector relieves the misfit: that alone gives 14.1 nm, and the lower line energy of the screw part brings it down to 13.2 nm. With the constant terms of the free-surface energy included, the values are 12.4 and 6.49 nm. With the edge type retained, doubling or halving r0 gives 5.4 or 7.5 nm. Rough cubic constants of silicon raise the estimate to 8.3 nm, mainly through a lower biaxial modulus, with κ kept isotropic. For a film on a thick SiGe crystal, assumed to expand by 10⁻⁶ K⁻¹ more than silicon, heating by 600 K raises the misfit and lowers the thickness to 6.0 nm. If the SiGe is only a thin layer on a silicon wafer, the wafer sets the expansion and this change is negligible. Several of these changes are as large as the image error or larger, so 6.49 nm is not a design value. Lattice friction, nucleation barriers, the difference in moduli and the splitting of 60° dislocations into partials joined by a stacking fault are left out as well, and the thickness at which a grown film relaxes is a separate question. The surface strain due to the dislocation reaches 0.6 % at h = 10 nm, and 0.9 % at h = 6.49 nm, small enough for linear elasticity to serve as a first approximation there. Near the line it does not hold: the linear field gives strains up to about 47 % at r0 = b/4, and about 40 % of E lies within 0.9 nm of the line, the radius at which the largest strain has fallen to 5 %. The radius r0 is therefore an effective cutoff that stands in for the core energy, not a distance down to which the field is valid.

A compressive film needs the opposite Burgers vector. In this linear model all dislocation stresses then change sign, while the energies and the critical thickness for the same size of misfit stay as they are. A real film can respond differently to tension and compression. The numerical output below lists the surface stresses term by term; in its rows for the normal stress, the dislocation and its image agree in sign at every point where they are not zero.

Numbers as computed

```
Shear modulus G = 68 GPa; Poisson ratio = 0.22
Burgers vector b = 0.38 nm; core radius r0 = 0.095 nm
Film thickness h = 10 nm; tensile misfit = 1.0 %
D = 5.273 N/m
C = 6.253 eV/nm
Biaxial modulus M = 212.7 GPa; misfit stress = 2.127 GPa
Surface stresses in GPa at x/h = 0, 0.5, 1, sqrt(3):
  normal, dislocation             -0.527   -0.253    0.000    0.066
  normal, opposite image          -0.527   -0.253    0.000    0.066
  normal, image pair              -1.055   -0.506    0.000    0.132
  normal, added field              1.055    0.506    0.000   -0.132
  normal, full solution            0.000    0.000    0.000    0.000
  shear, dislocation               0.000   -0.127    0.000    0.114
  shear, opposite image            0.000    0.127    0.000   -0.114
  in-plane sxx, image pair        -1.055   -1.181   -1.055   -0.659
  in-plane sxx, full solution      0.000   -0.675   -1.055   -0.791
Residual normal force on |x|<h, image pair = -10.55 N/m
sxx at core from image = -0.2636 GPa
sxx at core from added field = 0.0000 GPa
Climb force toward surface C/h = 0.1002 N/m
Line energy, full, quadrature = 35.453 eV/nm
Line energy, full, formula = 35.453 eV/nm
Line energy, image pair, quadrature = 38.579 eV/nm
Excess of image pair = 3.126 eV/nm
Quadrature shift, 50 to 80 nodes = 2.2e-14 eV/nm
Energy of added field alone / C = 0.5000
Constant 1/(4(1-nu)) = 0.3205
Critical thickness, full solution = 6.49 nm
Critical thickness, image pair only = 7.25 nm
Overestimate by image pair = 11.6 %
Neglected effects:
  critical thickness, r0 doubled = 5.41 nm
  critical thickness, r0 halved = 7.54 nm
  cubic constants c11, c12, c44 = 166, 64, 80 GPa
  edge factor: isotropic 87.2, cubic 90.7 GPa
  biaxial modulus, cubic (001) = 180.7 GPa
  critical thickness, cubic estimate = 8.33 nm
  log term only, in-plane edge = 6.00 nm
  log term only, 60-degree dislocation = 13.18 nm
  expansion difference = 1e-06 1/K over 600 K
  critical thickness, hot misfit = 6.04 nm
  reactor pressure 10 Torr = 1.33e-06 GPa
  largest surface strain from dislocation = 0.60 %
```
